# Valley-orbit splitting of a donor with six conduction valleys

## 1. A sixfold level that the donor atom splits

Consider a semiconductor with the diamond lattice whose conduction band has six equivalent minima, one on each half of the three cubic axes. A substitutional donor binds an electron weakly, in an orbit much wider than the lattice constant. If the electron's state is built from one valley, effective-mass theory gives it an energy that is the same for all six valleys. The ground level is then sixfold degenerate, apart from spin.

Close to the donor atom the potential changes rapidly over a lattice constant. Such a potential can transfer the large wave vector that separates two valleys, so it couples the six states. Which levels result, and how many independent numbers determine them?

Symmetry reduces the coupling matrix to three real numbers: a diagonal element $D$, a coupling $g$ between opposite valleys, and a coupling $f$ between perpendicular valleys. The levels are

$$E(A_1)=D+g+4f,\qquad E(E)=D+g-2f,\qquad E(T_2)=D-g,$$

with degeneracies 1, 2 and 3. The signs belong to the parameters, so a negative $f$ is an attractive coupling. In $E(E)$ the inner letter is the symmetry label.

## 2. Basis and assumptions

Number the valleys $j=+x,-x,+y,-y,+z,-z$, with minima at $\mathbf k_j$. Spin is ignored. The basis states are

$$\chi_j(\mathbf r)=F_j(\mathbf r)\,\psi_j(\mathbf r),$$

where $\psi_j$ is the Bloch function at the minimum and $F_j$ is a real, slowly varying envelope. The envelope may be anisotropic, with one radius along the axis of its valley and another across it. All six envelopes have the same shape, turned to their own axes, and the same value $F(0)$ at the donor.

Four assumptions enter.

1. The donor sits at $\mathbf r=0$ on a lattice site, and the full Hamiltonian $H$ has the tetrahedral symmetry $T_d$ of that site.
2. The band is nondegenerate at $\mathbf k_j$, and $\psi_j(0)\neq0$.
3. The six states are orthonormal. Section 7 removes this assumption.
4. Excited envelope states are left out, so the problem is a $6\times6$ matrix $H_{ij}=\langle\chi_i|H|\chi_j\rangle$.

## 3. Fixing the phases

A Bloch function is defined up to a phase, and the off-diagonal elements depend on that choice. If $\chi_j$ is replaced by $e^{i\theta_j}\chi_j$, then $H_{ij}$ becomes $e^{i(\theta_j-\theta_i)}H_{ij}$. The eigenvalues do not change, but the signs of $g$ and $f$ have a meaning only after the phases are fixed. We choose

$$\psi_j(0)>0\quad\text{for every } j.$$

Let $R$ be an operation of $T_d$ about the donor. It is also a symmetry of the host crystal, so $\psi_{\mathbf k}(R^{-1}\mathbf r)$ is a Bloch function with wave vector $R\mathbf k$ and the same energy. Because the band is nondegenerate there,

$$\psi_{\mathbf k}(R^{-1}\mathbf r)=e^{i\theta}\,\psi_{R\mathbf k}(\mathbf r).$$

The point $\mathbf r=0$ is fixed by $R$. Setting $\mathbf r=0$ gives $\psi_{\mathbf k}(0)=e^{i\theta}\psi_{R\mathbf k}(0)$. Both amplitudes are positive, hence $e^{i\theta}=1$. The envelopes turn with their valleys, so

$$R\,\chi_j=\chi_{Rj}.$$

The symmetry group permutes the six basis states without extra phases. If $\psi_j(0)$ were zero, this argument would give nothing, and the permutation could carry signs that change the matrix.

## 4. Why three real numbers suffice

Since $R$ is unitary and commutes with $H$,

$$H_{Ri,Rj}=\langle R\chi_i|H|R\chi_j\rangle=\langle\chi_i|R^\dagger HR|\chi_j\rangle=H_{ij}.$$

Two elements are therefore equal whenever some operation carries one ordered pair of valleys into the other.

With the cubic axes as coordinates, the operations of $T_d$ permute $x,y,z$ in any of 6 ways and attach signs whose product is $+1$, which can be done in 4 ways. That makes 24 operations. Now sort the 36 ordered pairs.

**Same valley, 6 pairs.** Any valley can be carried into any other: choose the permutation and the sign of the axis concerned, then adjust another sign to make the product $+1$. All diagonal elements equal one number $D$.

**Opposite valleys, 6 pairs.** The partner of $j$ is fixed once $j$ is given, so these pairs are also connected. Their common element is $g$.

**Perpendicular valleys, 24 pairs.** To carry $(+x,+y)$ into a chosen perpendicular pair, the images of two axes and their signs are prescribed. The third axis goes to the remaining one, and its sign follows from the product rule. One operation does this for each of the 24 pairs, so they share one element $f$.

In the last two classes the reversed pair $(j,i)$ belongs to the same class as $(i,j)$. Thus $H_{ji}=H_{ij}$, while hermiticity requires $H_{ji}=H_{ij}^*$. Both $g$ and $f$ are real. A tetrahedral site has no inversion centre, and none was needed.

In the order $+x,-x,+y,-y,+z,-z$ the matrix is

$$H=\begin{pmatrix}
D&g&f&f&f&f\\
g&D&f&f&f&f\\
f&f&D&g&f&f\\
f&f&g&D&f&f\\
f&f&f&f&D&g\\
f&f&f&f&g&D
\end{pmatrix}.$$

## 5. Diagonalization

**Sums and differences on each axis.** For each axis $a=x,y,z$ define

$$|a,\sigma\rangle=\frac{|{+a}\rangle+\sigma|{-a}\rangle}{\sqrt2},\qquad \sigma=\pm1.$$

On one axis, the diagonal elements are

$$\langle a,\sigma|H|a,\sigma\rangle=\tfrac12\left(D+\sigma g+\sigma g+\sigma^2D\right)=D+\sigma g,$$

and the even and odd states do not mix:

$$\langle a,+|H|a,-\rangle=\tfrac12\left(D-g+g-D\right)=0.$$

Between two different axes $a\ne b$, all four elements equal $f$, so

$$\langle a,\sigma|H|b,\tau\rangle=\tfrac12f\,(1+\tau+\sigma+\sigma\tau)=\tfrac12f\,(1+\sigma)(1+\tau).$$

This is $2f$ if both states are even and zero otherwise.

**Odd states.** They are coupled to nothing. Each of the three has the energy $D-g$.

**Even states.** Their $3\times3$ matrix has $D+g$ on the diagonal and $2f$ elsewhere:

$$H_{\rm even}=(D+g-2f)\,\mathbb 1+2f\,J,$$

where every element of $J$ is 1. Acting on $(1,1,1)$, $J$ gives $3(1,1,1)$. Acting on a vector whose components sum to zero, it gives zero, and such vectors form a two-dimensional space. The energies are

$$D+g-2f+6f=D+g+4f\quad\text{(once)},\qquad D+g-2f\quad\text{(twice)}.$$

The sum of all six levels is $(D+g+4f)+2(D+g-2f)+3(D-g)=6D$, which equals the trace of $H$, as it must.

**Eigenvectors and labels.** In the valley order above, a normalized set is

- $A_1$: $(1,1,1,1,1,1)/\sqrt6$
- $E$: $(-1,-1,-1,-1,2,2)/\sqrt{12}$ and $(1,1,-1,-1,0,0)/2$
- $T_2$: $(1,-1,0,0,0,0)/\sqrt2$ and the same on the $y$ and $z$ axes

The uniform combination is unchanged by every permutation, which is $A_1$. The odd state $|a,-\rangle$ changes sign when the axis is reversed and moves with the axis otherwise, so the three odd states transform as $x,y,z$. In $T_d$ that representation is called $T_2$. The even states transform as $x^2,y^2,z^2$. With the uniform part removed, there remain $2z^2-x^2-y^2$ and $x^2-y^2$, the doublet $E$.

## 6. Reading the formula

**Order of the levels.** The differences are

$$E(A_1)-E(E)=6f,$$
$$E(A_1)-E(T_2)=2(g+2f),$$
$$E(E)-E(T_2)=2(g-f).$$

The singlet is lowest when $f<0$ and $g+2f<0$ both hold. The triplet lies below the doublet when $g>f$. The two couplings have different tasks: $f$ alone separates $A_1$ from $E$, while the distance of $T_2$ from either of these levels depends on both.

**Special cases.** If $f=0$, the valleys are coupled in pairs, and two threefold levels appear at $D+g$ and $D-g$. If $g=0$, the levels are $D+4f$, $D$ and $D-2f$. If $g=f$, the doublet and triplet merge into a fivefold level at $D-f$, with the singlet at $D+5f$.

**From levels to parameters.** The trace gives $D$, and the differences give the rest:

$$D=\frac{E(A_1)+2E(E)+3E(T_2)}6,\qquad f=\frac{E(A_1)-E(E)}6,$$
$$g=f+\frac{E(E)-E(T_2)}2.$$

Any three level energies can be reproduced in this way. Agreement with three energies is therefore no test of the model; the degeneracies, or a separate calculation of $D$, $g$ and $f$, can supply one.

**Density at the donor.** For coefficients $c_j$ the wave function at the donor is

$$\Psi(0)=F(0)\,\psi(0)\sum_jc_j,$$

because all envelopes and all Bloch amplitudes agree there. The sum is $\sqrt6$ for $A_1$, so its density is six times that of a single valley. The sum is zero for $E$ and $T_2$. The factor 6 presumes that the envelope is not altered by the splitting.

## 7. Overlapping valley states

If the basis states overlap, the overlap matrix $S$ obeys the same symmetry argument as $H$. It has 1 on the diagonal, $s_g$ for opposite valleys and $s_f$ for perpendicular ones. The equation to solve is $Hc=\varepsilon Sc$. The vectors of Section 5 are eigenvectors of both matrices, so each level is the ratio of the two eigenvalues:

$$\varepsilon(A_1)=\frac{D+g+4f}{1+s_g+4s_f},\quad
\varepsilon(E)=\frac{D+g-2f}{1+s_g-2s_f},\quad
\varepsilon(T_2)=\frac{D-g}{1-s_g}.$$

The denominators are positive when the six states are linearly independent. Here $D$, $g$ and $f$ are elements of the full Hamiltonian. Moving the zero of energy by $c$ adds $cS$ to $H$, and each ratio then moves by $c$, as it should.

## 8. What the range of the potential does

From here on, energies are counted from the common single-valley effective-mass level, and $D$, $g$, $f$ denote the contributions of a short-ranged defect potential $U$ to first order:

$$H_{ij}=\int\chi_i^*\,U\,\chi_j\,d^3r.$$

**Contact limit.** If $U=u\,\delta(\mathbf r)$, every element equals

$$d=u\,F(0)^2\,\psi(0)^2,$$

so $D=g=f=d$. The levels are $6d$ for $A_1$ and zero for $E$ and $T_2$. This agrees with the densities found above: a state that vanishes at the donor does not feel a contact potential.

**Finite range.** Time reversal shows what happens to $g$. Without spin the host Hamiltonian is real, so $\psi_{\mathbf k}^*$ is a Bloch function at $-\mathbf k$. It is positive at the donor, like $\psi_{-\mathbf k}$, and therefore $\psi_{-\mathbf k}=\psi_{\mathbf k}^*$. Write $\psi_{\mathbf k}=P+iQ$ with real $P$ and $Q$. Opposite valleys have the same envelope $F$, and

$$D=\int UF^2(P^2+Q^2)\,d^3r,$$
$$g=\int UF^2(P-iQ)^2\,d^3r=\int UF^2(P^2-Q^2)\,d^3r.$$

The cross term $-2i\int UF^2PQ\,d^3r$ is absent because $g$ is real. Adding and subtracting,

$$D+g=2\int UF^2P^2\,d^3r,\qquad D-g=2\int UF^2Q^2\,d^3r.$$

The triplet shift comes from the part $Q$, which is zero at the donor but not in its surroundings. A contact potential misses it; a wider one in general does not. If $U$ is nowhere positive, both integrals are negative or zero, so $|g|\le|D|$, but $g$ itself can have either sign.

## 9. A computed example

**Host.** The crystal is a model with the diamond lattice and is not meant to be a particular material. Its lattice constant is $a=10$ bohr. The pseudopotential form factors are $-0.20$, $0.05$ and $0.08$ Ry for reciprocal vectors of squared index 3, 8 and 11. With 113 plane waves per valley, the minimum on the cubic axis lies at $0.866\times2\pi/a$. The Bloch amplitude at the donor is $\psi(0)=0.888$, when the mean of $|\psi|^2$ over the cell is 1. This amplitude is not converged in the basis: with 725 plane waves it falls to 0.834, while the minimum moves only to $0.867\times2\pi/a$. The numbers below belong to the basis of 113 waves unless stated otherwise.

**Defect.** The envelope for the $z$ valleys is

$$F(\mathbf r)=\frac{1}{\sqrt{\pi a_t^2a_l}}\exp\left(-\sqrt{\frac{x^2+y^2}{a_t^2}+\frac{z^2}{a_l^2}}\right),$$

with $a_t=45$ bohr and $a_l=25$ bohr. The potential is a sum of Gaussian wells $-U_0e^{-r^2/w^2}$ with $w=2$ bohr. The depth $U_0$ is 2 Ry on the donor and 0.2 Ry on each of its four neighbours. Integration in real space gives, in mRy,

$$D=-0.6110,\qquad g=+0.0095,\qquad f=-0.07015.$$

The computed $6\times6$ matrix follows the pattern of Section 4 to rounding error, although the envelopes are anisotropic.

**Levels.** Inserting the three numbers, in mRy,

$$E(A_1)=-0.6110+0.0095-4(0.07015)=-0.8821,$$
$$E(E)=-0.6110+0.0095+2(0.07015)=-0.4612,$$
$$E(T_2)=-0.6110-0.0095=-0.6205.$$

To first order, the shifts are $-12.0$, $-6.3$ and $-8.4$ meV. Direct diagonalization gives the same energies, with degeneracies 1, 2 and 3. The fourth decimal is kept so that the sums can be followed; the model does not claim that accuracy for a real donor, and the basis does not deliver it for the model itself. With 725 plane waves $D=-0.6119$, $g=+0.0089$ and $f=-0.0704$ mRy, and the levels move by up to 0.0024 mRy; their order and the signs of $g$ and $f$ are unchanged.

**Order.** The singlet is lowest, then the triplet, then the doublet. Here $f<0$ and $g+2f=-0.131$ mRy, so both conditions for a lowest singlet hold. The doublet is above the triplet by $2(g-f)=0.159$ mRy.

**The sign of $g$.** Although every well is attractive, $g$ is slightly positive. Section 8 explains this:

$$\int UF^2P^2\,d^3r=\frac{D+g}2=-0.3008\ \text{mRy},$$
$$\int UF^2Q^2\,d^3r=\frac{D-g}2=-0.3103\ \text{mRy}.$$

The two parts of the Bloch function gain nearly equal energies from these wells, and $g$ is their small difference. Its sign is therefore sensitive to the width: with $w=1.8$ bohr for all wells, $g$ is about $-0.005$ mRy. In this example the singlet is lowest because of the perpendicular coupling; the opposite-valley coupling works weakly against it.

**Comparison with a contact potential.** Replace the donor well by a contact potential with the same volume integral and leave out the neighbours. The integral of the well is $-U_0\pi^{3/2}w^3=-89.1$ Ry bohr³, and $F(0)^2=1/(\pi a_t^2a_l)=6.29\times10^{-6}$ bohr⁻³. Hence

$$d=-89.1\times6.29\times10^{-6}\times(0.888)^2\ \text{Ry}\approx-0.44\ \text{mRy}.$$

The singlet would shift by $6d\approx-2.6$ mRy, three times the computed $-0.88$ mRy, and the other levels would not shift at all. With the converged amplitude $\psi(0)=0.834$ the contact shift is $6d\approx-2.3$ mRy and the factor is about 2.6. The neighbour wells are not the cause of this difference: they are attractive, so leaving them out of the computed case too could only make its singlet shift smaller. A width of 2 bohr is thus far from the contact limit in this crystal. For a very narrow Gaussian on the donor the computed ratios $g/D$ and $f/D$ do approach 1, to within $10^{-4}$.

**What is neglected.** The overlap of opposite valley states is $6\times10^{-6}$. For perpendicular valleys an estimate with a spherical envelope of the mean radius gives a similar size. Both are omitted, together with the coupling of valleys through the host Hamiltonian and the slowly varying Coulomb potential, which was not computed. The envelopes are held fixed, so the contraction of the orbit in a deeper level is missing as well.

The most serious omission is everything beyond first order in $U$. A Gaussian well with $U_0=2$ Ry and $w=2$ bohr binds an electron even in free space, so it is too strong for first-order theory, and the actual shifts can be much larger than those given here. The numbers illustrate the matrix elements and the level pattern; they do not predict the spectrum of this defect. All of them are proportional to the well depths. Making every well shallower by the same factor therefore keeps their ratios and their order, and a large factor brings the first-order treatment of the wells into its range. The omitted Coulomb coupling between valleys does not shrink with the wells, however, so for very shallow wells it can no longer be left out.

## 10. Where the three-level pattern ends

The degeneracies rest on the site symmetry. As a control, the defect was moved off the lattice site by $(0.6,0.3,0.1)$ bohr, with the envelopes replaced by constants. Take the three neighbouring levels that lie closest together and divide their spread by the spread of all six. On the site this ratio is zero to rounding error; after the displacement it is 0.15 (0.14 with 531 plane waves). No threefold level survives. Strain or a second defect nearby can likewise lower the symmetry, and more than three parameters are then allowed.

Excited envelopes are a milder limitation. They do not destroy the $T_d$ labels or the degeneracies, because those follow from the symmetry of $H$. They can shift the three levels by different amounts. Values of $D$, $g$ and $f$ extracted from the levels are then effective parameters, and need not equal the integrals of Section 8. Spin-orbit coupling lies outside this spinless matrix.

The numerical output below lists the inputs, couplings, levels and control ratios in full.

## Table of computed values

```
free parameters allowed by Td: 3
lattice constant: 10.0 bohr
form factor, squared index 3: -0.20 Ry
form factor, squared index 8: 0.05 Ry
form factor, squared index 11: 0.08 Ry
plane waves per valley: 113
valley position: 0.8662 x 2pi/a
Bloch amplitude at donor (cell rms = 1): 0.8877
envelope radius, transverse: 45.0 bohr
envelope radius, longitudinal: 25.0 bohr
Gaussian width of wells: 2.0 bohr
well depth on donor: 2.0 Ry
well depth on each neighbour: 0.2 Ry
D: -0.61104 mRy
g (opposite valleys): 0.00950 mRy
f (perpendicular valleys): -0.07015 mRy
largest relative deviation from pattern: 2.3e-14
numerical eigenvalues (mRy): -0.88213 -0.62054 -0.62054 -0.62054 -0.46124 -0.46124
closed form A1: -0.88213 mRy = -12.002 meV
closed form E: -0.46124 mRy = -6.275 meV
closed form T2: -0.62054 mRy = -8.443 meV
A1 - E = 6f: -0.42089 mRy
E - T2 = 2(g-f): 0.15930 mRy
g + 2f: -0.13080 mRy
weighted mean of levels: -0.61104 mRy
A1 density at donor / one valley: 6.0000
largest E or T2 density ratio: 2.6e-27
contact limit g/D: 0.99994
contact limit f/D: 0.99997
defect displacement in control (bohr): 0.6 0.3 0.1
triplet spread / total spread, on site: 1.0e-14
triplet spread / total spread, displaced: 0.1466
overlap of opposite valleys: 6.2e-06
overlap of perpendicular valleys (estimate): 5.8e-06
```
